The 3/16 power law from three instants of one oscillation

Lecturer: Take a model InGaAs/AlAs resonant-tunnelling diode oscillating at 300 GHz. Its current peak is assumed at 0.5 V and 10 mA, its valley at 0.9 V and 4 mA. Write ΔV for the valley voltage minus the peak voltage, and ΔI for the peak current minus the valley current. Here ΔV = 0.400 V and ΔI = 6.00 mA. What is the largest power a sinusoidal voltage swing can draw from it?

Student: That looks easy. I bias midway and swing from peak to valley. The voltage amplitude is ΔV/2, the current amplitude is ΔI/2, and half their product is ΔI ΔV/8.

Lecturer: You have assumed that the current is a sinusoid and that the swing should stop at the peak and the valley. Let us test both. We need a curve, so assume a cubic about the midpoint:

I = −a v + b v³, with a, b > 0.

Here v and I are departures from the bias values V₀ = 0.700 V and I₀ = 7.00 mA. Current is counted positive into the diode, so v I is absorbed power and −v I is delivered power.

Student: How do I get a and b from the two points?

Lecturer: The slope −a + 3b v² vanishes at v = ±√(a/3b), so ΔV = 2√(a/3b). The current difference between those points is ΔI = (2/3) a ΔV. Solving gives

a = 3ΔI/(2ΔV), b = 2ΔI/ΔV³.

For our diode a = 22.5 mA/V. Now measure voltage in units of ΔV and current in units of ΔI, with u = v/ΔV and i = I/ΔI:

i = −(3/2)u + 2u³.

The peak is at u = −1/2, i = +1/2, and the valley at u = +1/2, i = −1/2. No adjustable parameter is left.

Student: And now an integral over the period.

Lecturer: Not yet. First look at three instants, a third of a period apart, starting at a voltage crest. If the amplitude is A = s ΔV, the voltages are

u = s, −s/2, −s/2.

The delivered power, in units of ΔI ΔV, is −u i = (3/2)u² − 2u⁴. Average it over the three instants.

Student: The squares add to (3/2)s². The fourth powers add to s⁴ + s⁴/16 + s⁴/16 = (9/8)s⁴. So the mean is

p = (1/3)[(9/4)s² − (9/4)s⁴] = (3/4) s²(1 − s²).

Lecturer: Now complete the square: s²(1 − s²) = 1/4 − (s² − 1/2)². The maximum is at s² = 1/2, and there p = 3/16.

Student: Three samples of a continuous wave? You picked the instants that give the answer you wanted.

Lecturer: Then pick your own starting phase φ. The general voltage is u = s cos θ, and

cos²θ = (1 + cos 2θ)/2,
cos⁴θ = (3 + 4 cos 2θ + cos 4θ)/8.

Step θ by a third of a turn. Then 2θ advances by two thirds of a turn and 4θ by one and a third. In both cases the three cosines point along three evenly spaced directions and add to zero. The mean of cos² is therefore 1/2 and the mean of cos⁴ is 3/8, whatever φ is.

Student: So every set of three gives the same mean, and the whole period is made of such sets.

Lecturer: Yes. Letting φ run through a third of a period covers the full cycle once, so the period average equals the three-instant average. The small model and the continuous wave have the same p.

Student: Would two instants do?

Lecturer: Two instants half a period apart have the voltages s cos φ and −s cos φ. Their mean square is s² cos²φ, which depends on φ. A single instant has the same defect. Among evenly spaced samples, three is the smallest number that works for every φ.

Student: Fine, but my peak-to-valley swing has s = 1/2. What does that give?

Lecturer: p = (3/4)(1/4)(3/4) = 9/64. That is more than your 1/8, because the current is not a sinusoid of amplitude ΔI/2. Its component in step with the voltage has amplitude 2p/s = 9/16 in units of ΔI, with sign opposite to the voltage. It is also less than 3/16 = 12/64, so stopping at the peak and valley loses a quarter of the attainable power.

Student: Here I object. With s = 1/√2 the voltage runs past the valley. The slope there is positive, so the diode is an ordinary resistor and absorbs power.

Lecturer: Slope tells you how the current changes. The delivered power is −u i = u²(3/2 − 2u²), and that is positive for 0 < |u| < √3/2. At the optimum |u| never exceeds 1/√2, which is smaller than √3/2. At the three instants the values are 1/4, 5/32 and 5/32, and their mean is 3/16. The first of them lies beyond the valley, and it is the largest of the three.

Student: Then why not swing all the way to √3/2?

Lecturer: The instantaneous power has its maximum at u² = 3/8 and falls beyond it. At s = √3/2 it has dropped to zero at the ends of the swing. The average is then (3/4)(3/4)(1/4) = 9/64, the same as for your swing.

Student: What sets s? I cannot turn a knob labelled amplitude.

Lecturer: The load does. A conductance G takes G A²/2. In our units, with a = 3ΔI/(2ΔV), this is (3/4)(G/a)s². In a steady state it equals (3/4)s²(1 − s²), so for s ≠ 0

s² = 1 − G/a, p = (3/4)(G/a)(1 − G/a).

The optimum is G = a/2. For our diode:

G = a/4: A = 346 mV, P = 0.338 mW
G = a/2: A = 283 mV, P = 0.450 mW
G = 3a/4: A = 200 mV, P = 0.338 mW

The best load conductance is 11.2 mA/V.

Student: A diode that supplies power. Where does it come from?

Lecturer: From the bias. Multiply the total voltage V₀ + v by the total current I₀ + I and average. The mean of v is zero, and so is the mean of I, because the cubic is odd. What remains is V₀I₀ − P. The supply gives V₀I₀ = 4.90 mW, the diode dissipates that amount less P, and the load receives P. The fraction converted is 9.18 percent.

Student: You still owe me the sinusoid. A cubic makes a third harmonic, and the harmonic current will distort the voltage.

Lecturer: It will, unless it has a path with zero impedance. Insert v = A cos ωt:

I = −(a − (3/4)bA²) A cos ωt + (1/4)bA³ cos 3ωt.

There is one harmonic to deal with, so one trap suffices. Let the diode have an assumed constant capacitance C = 6 fF. Between its upper terminal and a supply node held at V₀, connect three branches: the load G, an inductor L, and a lossless trap made of L₃ and C₃ in series. Assume C₃ = 2 fF, and tune the trap to 3ω:

L₃ = 1/(9ω²C₃).

Student: At 3ω it is a short circuit. But at ω it is still there.

Lecturer: At ω its capacitive reactance is 1/(ωC₃) − ωL₃ = 8/(9ωC₃). It acts as an extra capacitance (9/8)C₃, and the inductor must cancel the sum:

L = 1/[ω²(C + (9/8)C₃)].

At 300 GHz this gives L₃ = 0.0156 nH and L = 0.0341 nH. The inductor also carries the steady current I₀. The trap carries the third harmonic, whose amplitude at the optimum is 1.06 mA, with no voltage across it at that frequency.

Student: So the sinusoid solves the circuit equations, and is not just a first guess?

Lecturer: It solves them. At ω the in-phase currents cancel if G = a − (3/4)bA², which is our load condition again. The out-of-phase currents cancel by the choice of L. At 3ω the trap takes the whole harmonic current. The premises are that the diode follows the cubic at every instant, that C is constant, and that the inductors and capacitors have no loss.

Student: Then the frequency has dropped out of the power.

Lecturer: Under those premises, yes. It enters L and L₃, which scale as 1/ω² at fixed capacitances. The largest P, reached at G = a/2, contains ΔI and ΔV alone.

Student: Now compare with the general statement. The law is also written with a and b.

Lecturer: For any positive a and b, the period average is

P = (1/2)aA² − (3/8)bA⁴.

Setting the derivative with respect to A² to zero gives A² = 2a/(3b), and then

P = a²/(3b) − a²/(6b) = a²/(6b).

Put in a = 3ΔI/(2ΔV) and b = 2ΔI/ΔV³:

P = [9ΔI²/(4ΔV²)] · [ΔV³/(12ΔI)] = (3/16) ΔI ΔV.

The load is G = 2P/A² = a/2. This is the result of the three instants, with the units restored.

Student: One last attack. You say the largest P contains only ΔI and ΔV. Does every N-shaped curve with the same peak and valley give 3/16?

Lecturer: No. Try i = −(1/2) sin(πu). It has the same peak and valley as our cubic. For a sinusoidal swing the mean delivered power is (s/2) J₁(πs), with J₁ the Bessel function of order one. With x = πs, the derivative of x J₁(x) is x J₀(x). For 0 < s ≤ 1 the maximum is therefore at the first zero of J₀, where s = 0.765. The power there is 0.199 ΔI ΔV, against 0.1875 ΔI ΔV for the cubic.

Student: So peak and valley fix the scale ΔI ΔV, and the cubic fixes the 3/16.

Lecturer: And for the cubic you can recover it from three voltages: one crest, and two instants at minus half the crest.